**Average sputtering by ions whose mean energy lies below the threshold**

The program tests the average of the yield Y(E) = A(√E − √T), which is zero below the threshold T, over Gaussian ion energies with mean m and standard deviation s. With z = (T − m)/s, it asserts that numerical integration lies between the two analytic bounds for two spreads and five values of z from 0 to 4. It also compares the integral with four million random impacts, tests the large-z bounds on the tail integral, and confirms that spread lowers the yield when the mean is far above threshold. For T = 40 eV, m = 30 eV and s = 5 eV, the yield at the mean energy is zero but the average is 6.6 × 10⁻⁵ atoms per ion, or 0.0026 Å per exposure. A bounded sinusoidal energy distribution with the same mean and variance gives zero, because its top edge stays below T. The output also gives the average for a shifted threshold, a softer yield onset and a small fraction of doubly charged ions. Each of these changes it by a factor of five or more. For thermal target motion the program gives a rough estimate, which assumes that the threshold depends on the relative speed of ion and atom and uses the broadening at the mean energy for all ions. If the threshold is set instead by the struck atom's energy in the laboratory frame, the effect is much smaller. For charge exchange the program gives only a probability, based on the Child-law sheath width, and no effect on the yield. The numbers therefore illustrate the mechanism and do not predict the loss in a particular reactor.

## Verification by program

```python
# Result under test: ions with mean energy below a sputtering threshold still
# remove atoms on average if their energy distribution has a tail above it.
# Yield: Y(E) = A*(sqrt(E)-sqrt(T)) for E > T, otherwise 0.
# Gaussian energies: mean m, standard deviation s; margin z = (T-m)/s.
# Bounds: (A*s/(2*sqrt(T)))*(I1 - s*I2/(4*T)) < <Y> < (A*s/(2*sqrt(T)))*I1,
# I1 = phi(z)-z*Q(z), I2 = (1+z^2)*Q(z)-z*phi(z),
# phi = standard normal density, Q = its upper tail probability.
# Energies are in eV and lengths in angstrom unless a name or comment says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm


def root_yield(energy, coefficient, threshold):
    excess = np.maximum(energy - threshold, 0.0)
    return coefficient * excess / (np.sqrt(threshold + excess) + np.sqrt(threshold))


def gaussian_average(function, mean, spread, threshold):
    """Integrate a yield that vanishes below threshold over a Gaussian."""
    top = max(mean, threshold) + 12 * spread
    value, _ = quad(lambda e: function(e) * norm.pdf((e - mean) / spread) / spread,
                    threshold, top, epsabs=0, epsrel=1e-10, limit=300)
    return value


def average_yield(mean, spread, coefficient, threshold):
    return gaussian_average(lambda e: root_yield(e, coefficient, threshold),
                            mean, spread, threshold)


def yield_bounds(mean, spread, coefficient, threshold):
    z = (threshold - mean) / spread
    first = norm.pdf(z) - z * norm.sf(z)
    second = (1 + z**2) * norm.sf(z) - z * norm.pdf(z)
    scale = coefficient * spread / (2 * np.sqrt(threshold))
    return scale * (first - spread * second / (4 * threshold)), scale * first


# Round model parameters in the rough regime of argon-ion etching of silicon
A, T, m, s = 0.02, 40.0, 30.0, 5.0
flux, exposure, density = 0.2, 10.0, 0.05
fluence = flux * exposure
depth_per_yield = fluence / density
rng = np.random.default_rng(12345)

# Definition by quadrature against the analytic bounds
for spread in (2.0, 5.0):
    for z in (0.0, 1.0, 2.0, 3.0, 4.0):
        mean = T - z * spread
        low, high = yield_bounds(mean, spread, A, T)
        assert 0 < low < average_yield(mean, spread, A, T) < high

# Large-margin bounds on the first tail moment
for z in (3.0, 5.0, 8.0):
    moment, _ = quad(lambda u: u * norm.pdf(z + u), 0, 12,
                     epsabs=0, epsrel=1e-10, limit=300)
    leading = norm.pdf(z) / z**2
    assert leading * (1 - 3 / z**2) < moment < leading

# Individual random impacts against the integral; five standard errors allowed
Y = average_yield(m, s, A, T)
low, high = yield_bounds(m, s, A, T)
energies = rng.normal(m, s, 4_000_000)
impacts = root_yield(energies, A, T)
sampling_error = impacts.std() / np.sqrt(impacts.size)
assert root_yield(m, A, T) == 0
assert abs(impacts.mean() - Y) < 5 * sampling_error
above = norm.sf((T - m) / s)
excess = s * (norm.pdf((T - m) / s) / above - (T - m) / s)
sample_excess = energies[energies > T] - T
assert abs(sample_excess.mean() - excess) < 5 * sample_excess.std() / np.sqrt(sample_excess.size)

# Conversion of the coefficient to atomic units leaves the yield unchanged
hartree = const.value('Hartree energy in eV')
Y_atomic = average_yield(m / hartree, s / hartree, A * np.sqrt(hartree), T / hartree)
assert np.isclose(Y_atomic, Y, rtol=1e-8)

# Far above threshold the concave square root makes spread reduce the yield
high_mean = 80.0
change = average_yield(high_mean, s, A, T) - root_yield(high_mean, A, T)
predicted_change = -A * s**2 / (8 * high_mean**1.5)
assert change < 0 and np.isclose(change, predicted_change, rtol=0.01)

# Bounded sinusoidal energy modulation with the same mean and variance
phase = (np.arange(200_000) + 0.5) * 2 * np.pi / 200_000
bounded = {}
for spread in (5.0, 10.0):
    modulated = m + np.sqrt(2) * spread * np.sin(phase)
    assert np.isclose(modulated.mean(), m) and np.isclose(modulated.std(), spread)
    bounded[spread] = root_yield(modulated, A, T).mean()
assert bounded[5.0] == 0 and bounded[10.0] > 0

# Mean energy that meets a loss budget: quadrature and conservative upper bound
budget = 1e-4
safe_mean = brentq(lambda e: average_yield(e, s, A, T) * depth_per_yield / budget - 1, 15, 35)
bound_mean = brentq(lambda e: yield_bounds(e, s, A, T)[1] * depth_per_yield / budget - 1, 15, 35)
assert 0 < safe_mean - bound_mean < 0.1

# A softer onset, matched to the square-root yield at a higher energy
match_energy, soft_power = 100.0, 2.5
soft_scale = root_yield(match_energy, A, T) / (1 - np.sqrt(T / match_energy))**soft_power
soft_Y = gaussian_average(
    lambda e: soft_scale * max(0.0, 1 - np.sqrt(T / e))**soft_power, m, s, T)
assert 0 < soft_Y < Y

# Doubly charged ions gain twice the energy from the same sheath potential
double_fraction = 0.01
double_part = double_fraction * average_yield(2 * m, 2 * s, A, T)
mixed_Y = (1 - double_fraction) * Y + double_part
assert double_part > Y

# Sheath width in metres from the Child law, which neglects electrons and the
# ions' entry speed, and probability of charge exchange over that width
ion_mass = 39.948 * const.atomic_mass
target_mass = 28.085 * const.atomic_mass
pressure_torr, temperature, exchange_area = 0.01, 300.0, 50.0
current = const.e * flux * 1e20
sheath = np.sqrt(4 * const.epsilon_0 / 9 * np.sqrt(2 * const.e / ion_mass) * m**1.5 / current)
gas_density = pressure_torr * const.torr / (const.k * temperature)
exchange_probability = -np.expm1(-gas_density * exchange_area * 1e-20 * sheath)

# If the threshold depends on the relative speed of ion and atom, target motion
# broadens the equivalent ion energy; the width at the mean energy is used for all ions
thermal_spread = np.sqrt(2 * ion_mass * m * const.e * const.k * temperature
                         / target_mass) / const.e
target_speed = rng.normal(0, np.sqrt(const.k * temperature / target_mass), 200_000)
ion_speed = np.sqrt(2 * m * const.e / ion_mass)
equivalent = 0.5 * ion_mass * (ion_speed - target_speed)**2 / const.e
assert np.isclose(equivalent.std(), thermal_spread, rtol=0.01)
thermal_Y = average_yield(m, np.hypot(s, thermal_spread), A, T)

depth = Y * depth_per_yield
spacing = density**(-1 / 3)
print(f"Threshold, mean, spread: {T:.1f}, {m:.1f}, {s:.1f} eV")
print(f"Yield coefficient: {A:.3f} eV^(-1/2)")
print(f"Ion flux: {flux:.2f} angstrom^-2 s^-1")
print(f"Exposure of bare substrate: {exposure:.1f} s")
print(f"Ion fluence: {fluence:.2f} angstrom^-2")
print(f"Atomic density: {density:.3f} angstrom^-3")
print(f"Margin z: {(T-m)/s:.2f} (dimensionless)")
print(f"Fraction above threshold: {above:.5f} (dimensionless)")
print(f"Mean excess of those ions: {excess:.3f} eV")
print(f"Yield at mean energy: {root_yield(m, A, T):.1f} atoms/ion")
print(f"Average yield: {Y:.5e} atoms/ion")
print(f"Lower yield bound: {low:.5e} atoms/ion")
print(f"Upper yield bound: {high:.5e} atoms/ion")
print(f"Random-impact yield: {impacts.mean():.4e} atoms/ion")
print(f"Its standard error: {sampling_error:.1e} atoms/ion")
print(f"Depth per cycle: {depth:.4e} angstrom = {depth/10:.4e} nm")
print(f"Depth in 100 cycles: {100*depth:.4f} angstrom")
print(f"Atomic spacing n^(-1/3): {spacing:.3f} angstrom")
print(f"Cycles to lose this spacing: {spacing/depth:.0f} cycles")
for spread in (1.0, 2.0, 5.0, 10.0):
    loss = average_yield(m, spread, A, T) * depth_per_yield
    print(f"Spread {spread:.0f} eV: depth per cycle {loss:.3e} angstrom")
wafer_diameter_mm = 300.0
wafer_area = np.pi * (wafer_diameter_mm * 1e7 / 2)**2
print(f"Wafer diameter: {wafer_diameter_mm:.0f} mm")
print(f"Spread 1 eV: expected ions above T on wafer {fluence*wafer_area*norm.sf(T-m):.2e} per cycle")
print(f"Chosen loss budget: {budget:.1e} angstrom per cycle")
print(f"Mean energy for budget: {safe_mean:.3f} eV")
print(f"Mean from upper bound: {bound_mean:.3f} eV")
print(f"High-mean comparison: {high_mean:.1f} eV")
print(f"Yield change from spread there: {change:.4e} atoms/ion")
print(f"Predicted change there: {predicted_change:.4e} atoms/ion")
for spread in (5.0, 10.0):
    print(f"Bounded, spread {spread:.0f} eV: top edge {m+np.sqrt(2)*spread:.2f} eV")
    print(f"Bounded, spread {spread:.0f} eV: yield {bounded[spread]:.4e} atoms/ion")
print(f"Gaussian, spread 10 eV: yield {average_yield(m, 10, A, T):.4e} atoms/ion")
print(f"Soft onset: power {soft_power:.1f}, matched at {match_energy:.0f} eV")
print(f"Soft-onset yield: {soft_Y:.4e} atoms/ion")
for threshold in (35.0, 45.0):
    print(f"Threshold {threshold:.0f} eV: yield {average_yield(m, s, A, threshold):.4e} atoms/ion")
print(f"Assumed doubly charged fraction: {double_fraction:.3f} (dimensionless)")
print(f"Doubly charged contribution: {double_part:.4e} atoms/ion")
print(f"Yield of mixed ion flux: {mixed_Y:.4e} atoms/ion")
print(f"Gas pressure and temperature: {pressure_torr:.3f} Torr, {temperature:.0f} K")
print(f"Charge-exchange cross section: {exchange_area:.1f} angstrom^2")
print(f"Child-law sheath width: {sheath*1e3:.3f} mm")
print(f"Charge-exchange probability over Child-law width: {exchange_probability:.4f} (dimensionless)")
print(f"Thermal broadening at mean energy, relative-speed model: {thermal_spread:.3f} eV")
print(f"Yield with this broadening for all ions: {thermal_Y:.4e} atoms/ion")
print(f"Gaussian weight below zero: {norm.cdf(-m/s):.2e} (dimensionless)")
print(f"Same weight for spread 10 eV: {norm.cdf(-m/10):.2e} (dimensionless)")
print("done: every assertion held")
```

It prints:

```
Threshold, mean, spread: 40.0, 30.0, 5.0 eV
Yield coefficient: 0.020 eV^(-1/2)
Ion flux: 0.20 angstrom^-2 s^-1
Exposure of bare substrate: 10.0 s
Ion fluence: 2.00 angstrom^-2
Atomic density: 0.050 angstrom^-3
Margin z: 2.00 (dimensionless)
Fraction above threshold: 0.02275 (dimensionless)
Mean excess of those ions: 1.866 eV
Yield at mean energy: 0.0 atoms/ion
Average yield: 6.57769e-05 atoms/ion
Lower yield bound: 6.56997e-05 atoms/ion
Upper yield bound: 6.71249e-05 atoms/ion
Random-impact yield: 6.5615e-05 atoms/ion
Its standard error: 2.9e-07 atoms/ion
Depth per cycle: 2.6311e-03 angstrom = 2.6311e-04 nm
Depth in 100 cycles: 0.2631 angstrom
Atomic spacing n^(-1/3): 2.714 angstrom
Cycles to lose this spacing: 1032 cycles
Spread 1 eV: depth per cycle 4.722e-26 angstrom
Spread 2 eV: depth per cycle 6.732e-09 angstrom
Spread 5 eV: depth per cycle 2.631e-03 angstrom
Spread 10 eV: depth per cycle 5.009e-02 angstrom
Wafer diameter: 300 mm
Spread 1 eV: expected ions above T on wafer 1.08e-04 per cycle
Chosen loss budget: 1.0e-04 angstrom per cycle
Mean energy for budget: 24.756 eV
Mean from upper bound: 24.734 eV
High-mean comparison: 80.0 eV
Yield change from spread there: -8.7670e-05 atoms/ion
Predicted change there: -8.7346e-05 atoms/ion
Bounded, spread 5 eV: top edge 37.07 eV
Bounded, spread 5 eV: yield 0.0000e+00 atoms/ion
Bounded, spread 10 eV: top edge 44.14 eV
Bounded, spread 10 eV: yield 1.0587e-03 atoms/ion
Gaussian, spread 10 eV: yield 1.2521e-03 atoms/ion
Soft onset: power 2.5, matched at 100 eV
Soft-onset yield: 3.7848e-06 atoms/ion
Threshold 35 eV: yield 6.8315e-04 atoms/ion
Threshold 45 eV: yield 2.8080e-06 atoms/ion
Assumed doubly charged fraction: 0.010 (dimensionless)
Doubly charged contribution: 2.8016e-04 atoms/ion
Yield of mixed ion flux: 3.4528e-04 atoms/ion
Gas pressure and temperature: 0.010 Torr, 300 K
Charge-exchange cross section: 50.0 angstrom^2
Child-law sheath width: 0.666 mm
Charge-exchange probability over Child-law width: 0.1016 (dimensionless)
Thermal broadening at mean energy, relative-speed model: 1.485 eV
Yield with this broadening for all ions: 8.5314e-05 atoms/ion
Gaussian weight below zero: 9.87e-10 (dimensionless)
Same weight for spread 10 eV: 1.35e-03 (dimensionless)
done: every assertion held
```
